# Critical-field dose of a junction termination extension

A junction termination extension (JTE) is a p-type layer at the surface of an n-type drift layer, beside the main junction. Under reverse bias its ionised acceptors terminate the vertical field of the drift layer. Let $E_c$ be the largest vertical field that the design permits at the junction below the extension. The net acceptor dose that terminates this field, with the extension just fully depleted and no vertical field at its upper face, is

$$D=\frac{\varepsilon_s E_c}{q}.$$

The derivation below first treats a region without lateral variation, where this net dose holds for any depth of the extension. It then adds lateral fields, for which the thin-sheet limit is needed.

## 1. Premises and conventions

**Geometry.** The coordinate $z$ points from the surface into the crystal. The extension occupies $0<z<d$, and the drift layer lies at $z>d$. The plane $z=0$ is taken just inside the semiconductor, so that charge on the surface itself lies above it.

**Charge.** $N_A(z)$ is the density of ionised acceptors and $N_D$ the uniform density of ionised donors, each impurity carrying one elementary charge of magnitude $q$. The net acceptor density of the extension is

$$N(z)=N_A(z)-N_D>0,\qquad 0<z<d.$$

The junction $z=d$ is the plane where the net doping changes sign. The net dose and the acceptor dose are

$$D=\int_0^d N(z)\,dz,\qquad D_A=\int_0^d N_A(z)\,dz=D+N_Dd.$$

**Depletion.** Depleted regions contain no mobile carriers, and neutral regions carry no field. Holes removed from the extension leave through its connection to the main p-contact.

**Dielectric response.** The permittivity $\varepsilon_s$ along $z$ is uniform and independent of the field. A spontaneous polarisation, if present, is uniform throughout the extension and drift layer. Its divergence vanishes there, so it adds no charge inside these layers.

**Sign of the field.** In reverse bias the field points from the positive donors up to the negative acceptors, along $-z$. It is convenient to use

$$F(z)=-E_z(z),$$

which is positive for a field pointing towards the surface. Since $E_z=-d\phi/dz$, the potential obeys $d\phi/dz=F$ and rises with depth where $F>0$.

**Lateral uniformity.** In Sections 2 to 5 all quantities depend on $z$ alone. Section 6 removes this premise.

## 2. Gauss's law across the extension

In the fully depleted extension the charge density is $\rho=-qN(z)$. Gauss's law in differential form reads

$$\frac{d(\varepsilon_sE_z)}{dz}=-qN(z).$$

Substituting $E_z=-F$ gives

$$\frac{dF}{dz}=\frac{q}{\varepsilon_s}N(z).$$

Integration from the upper face to a depth $z$ inside the extension yields

$$F(z)=F(0)+\frac{q}{\varepsilon_s}\int_0^zN(z')\,dz'.$$

At the junction the integral is the whole net dose:

$$F(d)-F(0)=\frac{qD}{\varepsilon_s}.\tag{1}$$

Two design conditions are now imposed. The field at the junction is $F(d)=E_c$, and the field at the upper face is $F(0)=0$. Equation (1) becomes

$$\boxed{D=\frac{\varepsilon_sE_c}{q}}\tag{2}$$

The shape of $N(z)$ and the depth $d$ have both dropped out. A shallow, dense layer and a deeper, more dilute layer need the same net dose, because Gauss's law counts the charge between the two planes.

### The junction carries the peak field

Inside the extension $dF/dz>0$, so $F$ rises from zero to $E_c$. In the depleted drift layer the charge density is $+qN_D$, and the same law gives

$$\frac{dF}{dz}=-\frac{qN_D}{\varepsilon_s},\qquad F(z)=E_c-\frac{qN_D}{\varepsilon_s}(z-d).$$

The field therefore falls on the lower side of the junction. Its maximum over both layers is $E_c$, at $z=d$. If the drift layer is thick enough to contain the whole depletion region, the field reaches zero at a distance

$$W=\frac{\varepsilon_sE_c}{qN_D}=\frac{D}{N_D}\tag{3}$$

below the junction. Equation (3) also states charge balance: the donor charge $qN_DW$ equals the magnitude $qD$ of the net charge in the extension.

### Check by adding charged sheets

Equation (2) can be checked by superposition. By symmetry and Gauss's law, a sheet with charge $\sigma$ per area produces a field of magnitude $|\sigma|/(2\varepsilon_s)$ on each side. At the junction, the negative sheets above and the positive sheets below both produce a field pointing up. Their sum is

$$F(d)=\frac{qD}{2\varepsilon_s}+\frac{qN_DW}{2\varepsilon_s}=\frac{qD}{\varepsilon_s}.$$

Above the extension the two contributions have equal magnitude and opposite direction, so they cancel. Both design conditions are recovered.

## 3. Why the dose must match the field

Now let the extension have some net dose $D'$, and let the reverse bias rise from a value at which part of the extension is still neutral. The depleted part extends from $z=a$ to the junction. Since $F(a)=0$, integration over this part gives

$$\int_a^dN(z)\,dz=\frac{\varepsilon_sF(d)}{q}.\tag{4}$$

As $F(d)$ rises, the left side must rise. Because $N>0$, the edge $a$ moves towards the surface. It reaches $a=0$ when

$$F(d)=\frac{qD'}{\varepsilon_s}.$$

Full depletion and the permitted field $E_c$ are thus reached together when $D'=D$. The two possible mismatches follow from the same equations.

**Dose too high.** Let $D'=(1+\delta)D$ with $\delta>0$. When the junction field reaches $E_c$, equation (4) shows that a net dose $D$ has been depleted. The remaining neutral dose is

$$D'-D=\delta D.$$

The extension is not fully depleted at the permitted field. Full depletion would require a junction field $(1+\delta)E_c$.

**Dose too low.** Let $D'=(1-\delta)D$ with $0<\delta<1$. Full depletion occurs at the lower junction field $(1-\delta)E_c$. If the bias then raises the junction field to $E_c$, equation (1) gives the field left at the upper face:

$$F(0)=E_c-\frac{qD'}{\varepsilon_s}=\delta E_c.\tag{5}$$

The acceptors have no more charge to offer, so this remaining flux must end on charge above the extension. A relative dose shortfall $\delta$ therefore leaves the same fraction of $E_c$ at the upper face.

## 4. What the depth does change

Although $d$ does not enter the net dose, it enters the voltage and the acceptor dose.

The potential difference across the fully depleted extension is

$$V_{ext}=\int_0^dF(z)\,dz=\frac{q}{\varepsilon_s}\int_0^d\int_0^zN(z')\,dz'\,dz.$$

The order of integration can be exchanged. For a fixed $z'$, the outer variable $z$ runs from $z'$ to $d$, which gives a factor $d-z'$:

$$V_{ext}=\frac{q}{\varepsilon_s}\int_0^d(d-z')N(z')\,dz'.$$

Define the mean depth of the net dose as

$$\bar z=\frac1D\int_0^dzN(z)\,dz.$$

With equation (2), the voltage becomes

$$V_{ext}=E_c(d-\bar z).\tag{6}$$

For uniform $N$, $\bar z=d/2$ and $V_{ext}=E_cd/2$.

The depleted drift layer has a triangular field profile, so its potential difference is

$$V_{dr}=\frac{E_cW}{2}.$$

For uniform $N$ the ratio of the two voltages is

$$\frac{V_{ext}}{V_{dr}}=\frac dW.\tag{7}$$

The acceptor dose exceeds the net dose by the donors that it must compensate. Using $W=D/N_D$,

$$D_A=D+N_Dd=D\left(1+\frac dW\right).\tag{8}$$

The same ratio $d/W$ thus sets the relative voltage across a uniform extension and the relative addition to its acceptor dose.

In the thin-sheet limit, $d\to0$ at fixed $D$. Since $0\le\bar z\le d$, equation (6) gives $0\le V_{ext}\le E_cd$, and $V_{ext}$ tends to zero. Equation (8) gives $D_A\to D$. The extension then acts as a sheet of charge $-qD$ per area, across which the field jumps by $E_c$ while the potential stays continuous.

## 5. Charge on the surface

Now let the surface carry a net charge $\sigma$ per area. This includes fixed charge and the bound charge with which a spontaneous polarisation ends at the surface. The condition of no field is imposed outside the semiconductor, above this charge.

Gauss's law across the surface gives $\varepsilon_sE_z(0)=\sigma$, hence

$$F(0)=-\frac{\sigma}{\varepsilon_s}.$$

Inserting this and $F(d)=E_c$ into equation (1) gives the modified net dose

$$D_\sigma=\frac{\varepsilon_sE_c+\sigma}{q}.\tag{9}$$

Positive surface charge raises the required acceptor dose, and negative surface charge lowers it. Equation (9) applies for $|\sigma|\le\varepsilon_sE_c$, which keeps the field just below the surface within $E_c$; at the negative limit the required dose is zero.

For $\sigma>0$ the field changes direction at a plane inside the extension. The acceptors above this plane balance the surface charge and contribute a dose $\sigma/q$. Those below it contribute $\varepsilon_sE_c/q$. Equation (2) thus still counts the acceptors between the zero-field plane and the junction.

## 6. Lateral fields and the thin-sheet limit

An extension spreads potential along the surface, so a lateral field $E_x(x,z)$ can be present. Let the structure be uniform along $y$, and let the permittivity tensor be diagonal in these axes, with components $\varepsilon_x$ and $\varepsilon_s$. The surface charge is again zero. Gauss's law now reads

$$\frac{\partial(\varepsilon_xE_x)}{\partial x}-\frac{\partial(\varepsilon_sF)}{\partial z}=-qN.$$

Solving for $qN$ and integrating over the extension, whose depth $d$ is independent of $x$, gives

$$qD(x)=\varepsilon_s\left[F(x,d)-F(x,0)\right]-\varepsilon_x\frac{d}{dx}\int_0^dE_x(x,z)\,dz.$$

With vertical fields $F(x,d)=E_c$ and $F(x,0)=0$, the required net dose is

$$D(x)=\frac{\varepsilon_sE_c}{q}-\frac{\varepsilon_x}{q}\frac{d}{dx}\int_0^dE_x(x,z)\,dz.\tag{10}$$

The last term describes flux that enters or leaves the layer sideways. Consider extensions of decreasing depth for which $|\partial E_x/\partial x|\le K$, with $K$ independent of $d$. Then

$$\left|D(x)-\frac{\varepsilon_sE_c}{q}\right|\le\frac{\varepsilon_xKd}{q}\longrightarrow0\qquad(d\to0).$$

This is the role of the thin-sheet limit: it removes the sideways flux and restores equation (2) locally, even when the potential varies along the extension.

Here $E_c$ is the vertical component at the junction. If the design instead limits the total field magnitude there to $E_m$, the vertical component at that limit is $\sqrt{E_m^2-E_x^2}$. This value then replaces $E_c$ in equation (2).

## 7. Illustration: magnesium-doped GaN extension

Consider a magnesium-doped GaN extension on an n-type GaN drift layer at 300 K. The vertical direction is the $c$ axis, and the prescribed junction field is 3 × 10⁶ V/cm. The static relative permittivity along $c$ is 10.4 (compiled value, Ioffe Institute).

The model assumes a donor density of 10¹⁶ cm⁻³ in both layers, an extension depth of 500 nm and a uniform acceptor profile. Each magnesium atom is taken as one ionised acceptor. Lateral variation and net surface charge are absent, and the drift layer contains the whole depletion region.

**Net dose.** Equation (2) gives

$D=\varepsilon_sE_c/q=$ 1.72 × 10¹³ cm⁻².

This value follows from the prescribed field and the permittivity; the assumed depth and donor density do not enter it.

**Magnesium dose.** The donors inside the extension add $N_Dd=$ 5.00 × 10¹¹ cm⁻². The acceptor dose is therefore $D_A=$ 1.774 × 10¹³ cm⁻². Spread uniformly over the depth, it corresponds to a magnesium density of 3.55 × 10¹⁷ cm⁻³.

**Depth and voltage.** Equations (3), (6) and (7) give the following values for the model:

| Quantity | Value |
|---|---|
| Depletion width $W$ in the drift layer | 17.2 µm |
| Voltage across the extension, $V_{ext}$ | 75 V |
| Voltage across the drift layer, $V_{dr}$ | 2590 V |
| Ratio $d/W$ | 0.0290 |

The sum of the two voltages is the total potential difference between the upper face and the lower depletion edge.

**Dose shortfall.** Assume that the net dose is low by a fraction $\delta=$ 0.1, so that it equals 1.55 × 10¹³ cm⁻². The extension is then fully depleted at a junction field of 2.70 × 10⁶ V/cm. If the bias raises the junction field to the prescribed value, equation (5) leaves 3.00 × 10⁵ V/cm at the upper face. Restoring the net dose to $\varepsilon_sE_c/q$ brings this field to zero.